\section*{Why screening by a sheet dipole blue-shifts a polar quantum well}

\section{The situation}

An InGaN/GaN quantum well grown along the polar axis emits at a longer wavelength than its gap and confinement energies suggest, because a built-in field tilts its bands. When the well is pumped harder, its emission often moves back towards the blue. The field has pushed electrons to one face of the well and holes to the other, so the carriers form two oppositely charged sheets whose own field opposes the built-in one. How large a blue shift does this produce, and how does it compare with the other effects of the same carriers?

Let the built-in field $F_0$ point along $+z$. Electrons then sit on the left and holes on the right. Each species has sheet density $n$ and occupies one subband, with normalised profiles $\rho_e(z)$ and $\rho_h(z)$. The permittivity $\varepsilon$ is uniform, the barriers are thick, $F_0$ stays fixed as $n$ changes, and carriers interact through their mean electrostatic field (the Hartree approximation). The quantity followed is $E(n)$, the separation between the electron and hole subband edges.

\section{The field of the carriers}

Define
\begin{equation}
\sigma=\rho_e-\rho_h,\qquad D(z)=\int_{-\infty}^{z}\sigma(z')\,dz'.
\end{equation}
Neutrality makes $D$ vanish on both sides. The charge density is $-en\sigma$, so Gauss's law gives the added field
\begin{equation}
F(z)=-\frac{en}{\varepsilon}D(z).
\end{equation}
Where $D>0$ it opposes $F_0$. Let $\phi$ be the added potential energy of an electron; a hole has $-\phi$. The force on an electron is $-eF=-\phi'$, hence
\begin{equation}
\phi'=eF=-\frac{e^2n}{\varepsilon}D .
\label{phi}
\end{equation}
The potential-energy step across the pair of layers is therefore
\begin{equation}
\phi(-\infty)-\phi(\infty)=\frac{e^2n}{\varepsilon}\int D\,dz=\frac{e^2nd}{\varepsilon},
\qquad d=\int z(\rho_h-\rho_e)\,dz ,
\end{equation}
where integration by parts turned $\int D\,dz$ into $-\int z\sigma\,dz$, the centroid separation $d$.

It is tempting to take this step as the blue shift. That would be right for two thin sheets, with every electron at one end of the step and every hole at the other. Real layers have thickness, and their carriers sit partly inside the region where the potential changes.

\section{First contribution: fixed profiles}

At small $n$ the profiles are those of the empty well. First-order perturbation theory shifts the electron level by $\int\phi\rho_e\,dz$ and the hole level by $-\int\phi\rho_h\,dz$. Since $\sigma=D'$,
\begin{align}
\Delta E&=\int\phi\,\sigma\,dz=\int\phi\,D'\,dz=-\int\phi'D\,dz\nonumber\\
&=\frac{e^2n}{\varepsilon}\,\ell,\qquad \ell=\int D^2\,dz .
\label{first}
\end{align}
The boundary term vanishes with $D$. The result is a square, so the first-order electrostatic shift cannot be red.

The length $\ell$ has a direct meaning. Differentiating Eq.~(\ref{phi}) gives $\phi''=-(e^2n/\varepsilon)\sigma$. Because $d^2|z|/dz^2=2\delta(z)$, this is solved, up to an irrelevant constant, by
\begin{equation}
\phi(z)=-\frac{e^2n}{2\varepsilon}\int|z-z'|\,\sigma(z')\,dz'.
\end{equation}
Putting this into $\int\phi\sigma\,dz$ and expanding $\sigma\sigma'$ gives
\begin{equation}
\ell=\langle|z_e-z_h|\rangle-\tfrac12\langle|z_e-z_e'|\rangle-\tfrac12\langle|z_h-z_h'|\rangle .
\end{equation}
The first term is the mean electron--hole distance; the others subtract the thickness of each layer. If $0\le D\le1$, then $D^2\le D$ and $\ell\le d$. For thin, well-separated layers $\ell\to d$, which recovers the sheet formula.

For the example take a 3~nm well with $F_0=1.5$~MV/cm, masses $0.20$ and $1.50\,m_0$, barrier offsets $0.50$ and $0.20$~eV, and relative permittivity 10. The empty well has $d=1.785$~nm, but
\begin{equation}
\ell=1.806-0.449-0.261=1.096\ \text{nm}.
\end{equation}
The sheet formula thus overestimates the initial shift by a factor $1.785/1.096\approx1.6$. In a 12~nm well with the same field and materials, $\ell/d$ rises from 0.61 to 0.93: the layers are then much farther apart than they are thick.

\section{Second contribution: the profiles relax}

As the field weakens, electrons and holes move together, which reduces the dipole that weakened it. To bound the result, consider the energy per pair. For given profiles let $A$ be the gap plus the kinetic and potential energies of one pair in the empty well. The energy of the added field per area is $\int\frac12\varepsilon F^2dz$; divided by $n$ it is $nB$, with
\begin{equation}
B=\frac{e^2}{2\varepsilon}\int D^2\,dz .
\end{equation}
In-plane kinetic energy does not depend on the profiles and is left out. Define $w(n)=\min(A+nB)$ over normalised profiles. Under a small change of profile,
\begin{equation}
\delta(nB)=\frac{e^2n}{\varepsilon}\int D\,\delta D\,dz=-\int\phi'\,\delta D\,dz=\int\phi\,(\delta\rho_e-\delta\rho_h)\,dz ,
\end{equation}
so the minimum obeys the two Schr\"odinger equations with potentials $+\phi$ and $-\phi$. The converse also holds: for nodeless states the kinetic energy, proportional to $\int(\rho')^2/\rho\,dz$, is convex in the density, as is $B$, so the self-consistent ground-state solution is the minimum.

The sum of the two eigenvalues counts every interaction twice, once for each partner, whereas the energy per pair counts it once. With Eq.~(\ref{first}) evaluated for the profiles at density $n$, $\int\phi\sigma\,dz=2nB_n$, and
\begin{equation}
E(n)=A_n+2nB_n=w(n)+nB_n .
\label{edge}
\end{equation}

Now use each solution as a trial state for the other density. The profiles of density $n$, tried in the empty well, give $w(0)\le A_n=w(n)-nB_n$. The empty-well profiles, tried at density $n$, give $w(n)\le w(0)+nB_0$. Together,
\begin{equation}
nB_n\le w(n)-w(0)\le nB_0 .
\end{equation}
Adding $nB_n$ and using Eq.~(\ref{edge}), with $E(0)=w(0)$,
\begin{equation}
\frac{e^2n}{\varepsilon}\ell_n\;\le\;E(n)-E(0)\;\le\;\frac{e^2n}{\varepsilon}\,\frac{\ell_0+\ell_n}{2}\;\le\;\frac{e^2n}{\varepsilon}\ell_0 .
\label{bounds}
\end{equation}
Within this model the electrostatic shift is blue at every density, and the first-order value is an upper bound.

At $n=3\times10^{12}$~cm$^{-2}$ the full-sheet field $en/\varepsilon$ is 0.543~MV/cm, or 54.3~meV/nm for one elementary charge. The successive estimates are
\begin{align}
\text{thin sheets:}\quad &54.3\times1.785\approx97\ \text{meV},\nonumber\\
\text{finite thickness:}\quad &54.3\times1.096\approx60\ \text{meV},\\
\text{lower bound:}\quad &54.3\times0.892\approx48\ \text{meV}.\nonumber
\end{align}
The self-consistent shift is 51~meV. Thickness removes about 37~meV from the sheet estimate, and relaxation a further 8~meV. The edge wavelength moves from 433 to 425~nm.

\section{Does the shift keep rising?}

The bounds do not exclude a maximum, so the slope needs its own argument. Let a dot denote $d/dn$ and let $g=\dot\phi$. First-order perturbation theory about the solution at $n$ gives $\dot E=\int\sigma g\,dz$. Differentiating Poisson's equation gives $g''=-(e^2/\varepsilon)(\sigma+n\dot\sigma)$. Multiplying by $g$ and integrating by parts,
\begin{equation}
\int(\sigma+n\dot\sigma)g\,dz=\frac{\varepsilon}{e^2}\int(g')^2dz ,
\end{equation}
and hence
\begin{equation}
\dot E=\frac{\varepsilon}{e^2}\int(g')^2dz-n\int\dot\rho_e\,g\,dz+n\int\dot\rho_h\,g\,dz .
\end{equation}
No term is negative. A ground-state density moves away from a raised potential: second-order perturbation theory makes $\int\dot\rho_e g\,dz\le0$, and for holes, which feel $-g$, it makes $\int\dot\rho_h g\,dz\ge0$. At $3\times10^{12}$~cm$^{-2}$ the terms are $12.8$, $0.8$ and $0.8$, adding to 14.3~meV per $10^{12}$~cm$^{-2}$ before rounding. The slope at zero density is 19.8 in the same unit, so the shift rises but flattens.

\section{Two limits of the example}

At $10^{13}$~cm$^{-2}$ the full-sheet field, 1.81~MV/cm, exceeds the built-in 1.5~MV/cm. Fixed thin sheets would reverse the field. In the self-consistent solution the smallest field left in the well is still $+0.41$~MV/cm, because the centroid separation has fallen to 1.16~nm and the layers overlap: the largest $D$ is $(1.50-0.41)/1.81\approx0.60$. The shift is 116~meV, against 323~meV from the sheet formula. The built-in field had lowered the edge separation by $3.021-2.864=0.157$~eV, so about three quarters of that lowering has been recovered. The squared electron--hole overlap grows from 0.15 in the empty well to 0.50.

The opposite limit is a well without built-in field, all other parameters held fixed. Its symmetry makes $d=0$, but electrons and holes still have different profiles, so $\ell$ is not zero. At $3\times10^{12}$~cm$^{-2}$ the shift is 0.2~meV instead of 51~meV. The large electrostatic shift therefore needs the charge separation that the built-in field causes.

\section{Weighing the other contributions}

The measured line is not the Hartree edge. Exchange lowers the energy of each carrier. In the plane, the Coulomb interaction at wavenumber $k$ is $e^2G(k)/(2\varepsilon k)$, where the form factor $G$ accounts for layer thickness. With occupation $f(k)$, the shift at the subband edge is
\begin{equation}
\Sigma=-\int\frac{d^2k}{(2\pi)^2}\,f(k)\,\frac{e^2G(k)}{2\varepsilon k}
=-\frac{e^2}{4\pi\varepsilon}\int_0^\infty f(k)\,G(k)\,dk .
\end{equation}
Electron and hole values are added. Band filling raises the mean in-plane energy of recombining pairs; it is estimated here for wavevector-conserving emission, relative to the low-density mean $k_BT$. Both estimates use the same masses in the plane as along the polar axis. At 300~K, in meV:
\begin{center}
\begin{tabular}{lrrr}
$n$ ($10^{12}$ cm$^{-2}$) & 1 & 3 & 10\\
Electrostatic & $+19$ & $+51$ & $+116$\\
Unscreened exchange & $-23$ & $-58$ & $-132$\\
Band filling & $+3$ & $+11$ & $+44$
\end{tabular}
\end{center}
Exchange in this estimate is larger than the electrostatic shift at all three densities. A further blue contribution comes from the exciton. At low density the line lies below the pair edge by the binding energy, for which a one-parameter trial function in the empty well gives a lower bound of 29~meV. As carriers screen and fill the states that form the exciton, up to the full binding energy is lost, once.

The entries should not be summed into a prediction. Screening reduces the exchange term, while correlation adds a red shift that is not computed here. What they show is that dipole screening supplies a large blue term specific to the separated carriers, but does not by itself fix the sign of the measured shift.

\section{The model beside a real well}

The parameters are rough values for a blue-emitting well with roughly 15\% indium, where fields of 1--2~MV/cm are typical; masses and offsets are less certain. The offsets are on the high side: with the well gap of 2.90~eV they imply a barrier gap of 3.60~eV, against about 3.4~eV for GaN. Lower offsets let electrons and holes spread outwards into the barriers on opposite sides, which raises the electrostatic shift: with offsets of $0.35$ and $0.15$~eV, which match the GaN gap, it is 65~meV at $3\times10^{12}$~cm$^{-2}$, above the 58~meV exchange entry of the table. The 51~meV is therefore specific to the offsets chosen. Raising the electron mass by 10\% changes the 51~meV shift by less than 1~meV. In this single-band model, computed with 6~nm of barrier on each side, the next hole state lies about 85~meV higher at $3\times10^{12}$~cm$^{-2}$. It is a barrier state, not a second level of the well. Its Boltzmann weight at 300~K is only $e^{-85/25.9}\approx4\%$, but such states multiply as the barriers thicken: together they hold about 6\% of the holes for 6~nm barriers and 9\% for 12~nm barriers, which changes the 51~meV shift by less than 1~meV. With offsets of $0.35$ and $0.15$~eV the spacing falls to 50~meV, about 15\% of the holes leave the lowest subband, and the shift changes by about 1~meV. Keeping one subband of that band is therefore a fair approximation for barriers of several nanometres, not for arbitrarily thick ones. A real nitride well also has a second valence band, only of order 10~meV away. Its mass along the polar axis is similar, so its holes should have nearly the same profile and change the electrostatic shift little, but sharing the holes equally between two bands would roughly halve their exchange, lowering the total at $3\times10^{12}$~cm$^{-2}$ from 58 to 50~meV. Equal sharing is the extreme case: a parabolic band 10~meV away with in-plane mass $0.3\,m_0$ takes only about 12\% of the holes and leaves 56~meV. The lead of exchange over the electrostatic shift in the table is therefore not a firm result for a real well.

Thick barriers are a stronger assumption, since devices often stack wells. If the carriers add no voltage over a period $P$, the added field must average to zero: $F=-(en/\varepsilon)(D-d/P)$. Repeating the steps of Eq.~(\ref{first}) replaces $\ell$ by
\begin{equation}
\int\left(D-\frac dP\right)D\,dz=\ell-\frac{d^2}{P}.
\end{equation}
For $P=15$~nm and $3\times10^{12}$~cm$^{-2}$ this removes $54.3\times1.785^2/15\approx12$~meV from the first-order 60~meV, about one fifth. These numbers, like all others here, use barriers free of built-in field; the opposite barrier field of 0.375~MV/cm that such a stack would carry changes them to 11 of 57~meV, the same fraction. Alloy disorder, which localises carriers, heating, and changes of $F_0$ with applied bias are also present in devices and are not sized here. The numerical output below lists further values.

\section*{Numbers as computed}
\begin{verbatim}
Well width: 3.0 nm; built-in field: 1.50 MV/cm
Electron, hole mass: 0.20, 1.50 m0
Electron, hole barrier offset: 0.50, 0.20 eV
Well gap: 2.90 eV; relative permittivity: 10.0
Temperature: 300 K; thermal energy: 25.9 meV
Built-in energy drop across well: 450 meV
Density with e*n/eps equal to built-in field: 8.29e+12 cm^-2
Empty-well limit
Subband-edge separation: 2.8637 eV
Same separation without built-in field: 3.0206 eV
Centroid separation d: 1.785 nm
Effective length int D^2: 1.096 nm
Mean electron-hole distance: 1.806 nm
Half mean electron-electron distance: 0.449 nm
Half mean hole-hole distance: 0.261 nm
Smallest, largest D: 0.00000, 0.847
Squared overlap: 0.146
Initial slope: 19.83 meV per 1e12 cm^-2
Length/d in 3 nm and 12 nm wells: 0.614, 0.932
Three entries below follow the density order
Density (1e12 cm^-2): 1.0, 3.0, 10.0
Full-sheet field e*n/eps (MV/cm): 0.181, 0.543, 1.810
Self-consistent blue shift (meV): 18.9, 51.1, 115.5
Lower bound (meV): 18.6, 48.4, 90.6
Upper bound (meV): 19.8, 59.5, 198.3
Sheet estimate with empty-well d (meV): 32.3, 96.9, 323.0
Centroid separation (nm): 1.716, 1.580, 1.155
Effective length (nm): 1.027, 0.892, 0.501
Squared overlap: 0.173, 0.237, 0.501
Smallest remaining well field (MV/cm): 1.350, 1.076, 0.414
Subband-edge separation (eV): 2.8826, 2.9148, 2.9792
Edge wavelength, empty-well limit: 433.0 nm
Edge wavelength (nm): 430.1, 425.4, 416.2
Checks at 3e12 cm^-2
Potential-energy step across dipole: 85.7 meV
Local shift slope: 14.34 meV per 1e12 cm^-2
Slope, field part: 12.76 meV per 1e12 cm^-2
Slope, electron, hole motion: 0.82, 0.76 meV per 1e12 cm^-2
Field-free-well shift: 0.17 meV
Shift with half grid step: 51.14 meV
Neglected effects
Unscreened exchange red shift at k=0 (meV): 22.7, 58.4, 132.3
Band-filling blue shift of mean energy (meV): 3.3, 10.8, 44.2
Hole-level spacing (meV): 77.6, 84.9, 75.9
Empty-well variational exciton binding: 29.0 meV
Finite-period reduction, P=15 nm, 3e12 cm^-2: 11.5 meV
Shift at 3e12 cm^-2, electron mass up 10%: 51.8 meV
\end{verbatim}
